# Read window of a threshold selector in series with a memory cell: a program that tests the result

```python
"""Read window of a threshold selector in series with a resistive memory.

Result under test: the cell fires at V_fire = V_th * (1 + R / R_off), so the
window between the two memory states is V_th * (R_high - R_low) / R_off.
V_th: selector threshold; R_off: selector voltage/current ratio at threshold;
R: memory resistance (R_low or R_high). SI units inside, except where named.
The remaining device parameters are rough values typical of a chalcogenide
threshold selector on a phase-change memory cell.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import norm

V_th, R_off, R_low, R_high = 1.2, 10e6, 10e3, 2e6
V_hold, R_on, I_hold = 0.8, 1e3, 5e-6
V_memory_switch = 1.0
curve_voltage = 0.2          # voltage scale of the sinh off-state curve
wire_r = 2.5                 # ohm per cell pitch
sigma_th = 0.030             # standard deviation of the threshold
C_sel = 50e-18               # capacitance across the selector
ramp = 1e8                   # V/s, equal to 0.1 V/ns
T_room, T_hot = 300.0, 358.0
E_selector, E_memory = 0.30, 0.20   # activation energies in eV


def selector_voltage(applied, R, current):
    """Solve Kirchhoff's voltage law for the selector voltage (off state)."""
    return brentq(lambda v: v + R * current(v) - applied, 0.0, applied,
                  xtol=1e-13, maxiter=500)


def firing_voltage(R, current):
    """Applied voltage at which the solved selector voltage reaches V_th."""
    return brentq(lambda a: selector_voltage(a, R, current) - V_th,
                  0.01, 10.0, xtol=1e-12, maxiter=500)


def ohmic(v):
    return v / R_off


# Firing voltages and window: formula against circuit solution
V_low = V_th * (1 + R_low / R_off)
V_high = V_th * (1 + R_high / R_off)
window = V_th * (R_high - R_low) / R_off
assert abs(firing_voltage(R_low, ohmic) - V_low) < 1e-9
assert abs(firing_voltage(R_high, ohmic) - V_high) < 1e-9
scan_step = 0.001
scan = np.arange(1.0, 1.6, scan_step) + 0.0003
low_fires = np.array([selector_voltage(a, R_low, ohmic) >= V_th for a in scan])
high_fires = np.array([selector_voltage(a, R_high, ohmic) >= V_th for a in scan])
scan_window = scan_step * np.sum(low_fires & ~high_fires)
assert not np.any(high_fires & ~low_fires)
assert abs(scan_window - window) < 1.5 * scan_step   # grid resolution
assert abs(window - 0.24) < 0.005


# Nonlinear off state: same current at threshold, or same ratio at half of it
def sinh_curve(v_ref):
    scale = (v_ref / R_off) / np.sinh(v_ref / curve_voltage)
    return lambda v: scale * np.sinh(v / curve_voltage)


curve_full, curve_half = sinh_curve(V_th), sinh_curve(V_th / 2)
window_full = firing_voltage(R_high, curve_full) - firing_voltage(R_low, curve_full)
window_half = firing_voltage(R_high, curve_half) - firing_voltage(R_low, curve_half)
I_th_half = curve_half(V_th)
assert abs(window_full - window) < 1e-8
assert abs(window_half - I_th_half * (R_high - R_low)) < 1e-8
assert window_half > 5 * window

# Read at the midpoint, and behaviour after firing
V_read = 0.5 * (V_low + V_high)
margin = 0.5 * window


def on_current(applied, R):
    return (applied - V_hold) / (R + R_on)


I_fired = on_current(V_read, R_low)
I_unfired = (V_read - selector_voltage(V_read, R_high, ohmic)) / R_high
I_high_edge = on_current(V_high, R_high)
V_mem_fired = I_fired * R_low
V_mem_unfired = I_unfired * R_high
V_mem_snap = V_high - V_hold     # upper bound if the high state just fires
assert I_fired > I_hold > I_high_edge
assert max(V_mem_fired, V_mem_unfired, V_mem_snap) < V_memory_switch


# Array limit: resistor ladder of the selected word line and bit line
def far_cell_voltage(N):
    """Voltage on the far selected cell; unselected lines sit at V_read/2."""
    g_cell, g_wire = 1 / (R_off + R_low), 1 / wire_r
    links = np.full(2 * N - 1, g_wire)
    links[N - 1] = g_cell                    # the selected cell itself
    leak = np.full(2 * N, g_cell)
    leak[[N - 1, N]] = 0.0
    diagonal = leak.copy()
    diagonal[:-1] += links
    diagonal[1:] += links
    diagonal[[0, -1]] += g_wire              # line drivers
    source = leak * V_read / 2
    source[0] += g_wire * V_read
    bands = np.zeros((3, 2 * N))
    bands[0, 1:], bands[1], bands[2, :-1] = -links, diagonal, -links
    v = solve_banded((1, 1), bands, source)
    return v[N - 1] - v[N]


line_factor = np.sqrt(wire_r / (R_off + R_low))
N_formula = np.arccosh(V_read / V_low) / line_factor
N_ladder = 100
while selector_voltage(far_cell_voltage(N_ladder + 1), R_low, ohmic) >= V_th:
    N_ladder += 1
assert abs(N_ladder / N_formula - 1) < 0.01  # continuum, end-cell current
N_example = 512
V_far = far_cell_voltage(N_example)
assert abs((V_read - V_far) /
           (V_read - V_read / np.cosh(N_example * line_factor)) - 1) < 0.02
I_fired_wired = on_current(V_read, R_low + 2 * N_example * wire_r)
assert I_hold < I_fired_wired < I_fired
I_half_ohmic = selector_voltage(V_read / 2, R_low, ohmic) / R_off
I_half_sinh = curve_full(selector_voltage(V_read / 2, R_low, curve_full))
assert I_half_sinh < I_half_ohmic

# Threshold spread at fixed R_off: Gaussian tails against random sampling.
# A high-state cell that fires cannot hold its on state, so it is misread only
# if the circuit senses the firing event itself.
spread_high = sigma_th * (1 + R_high / R_off)
spread_low = sigma_th * (1 + R_low / R_off)
miss_low = norm.sf(margin / spread_low)
miss_high = norm.sf(margin / spread_high)
samples = 4_000_000
thresholds = np.random.default_rng(7).normal(V_th, sigma_th, samples)
count_low = np.sum(thresholds > selector_voltage(V_read, R_low, ohmic))
count_high = np.sum(thresholds <= selector_voltage(V_read, R_high, ohmic))
for count, probability in ((count_low, miss_low), (count_high, miss_high)):
    expected = samples * probability
    assert abs(count - expected) < 5 * np.sqrt(expected)  # sampling noise

# Finite ramp rate, high state: time integration in nanoseconds
tau = C_sel * R_high * R_off / (R_high + R_off)
lag = ramp * tau


def charging(t_ns, v):
    applied = ramp * t_ns * 1e-9
    return [1e-9 * ((applied - v[0]) / R_high - v[0] / R_off) / C_sel]


def reaches_threshold(t_ns, v):
    return v[0] - V_th


reaches_threshold.terminal = True
run = solve_ivp(charging, (0, 30), [0.0], events=reaches_threshold,
                rtol=1e-8, atol=1e-10, max_step=0.1)
V_fire_ramp = ramp * run.t_events[0][0] * 1e-9
assert abs(V_fire_ramp - V_high - lag) < 1e-5

# Heating at fixed V_th: selector off current activated, memory fixed or activated.
# E_selector is the activation energy at threshold, where R_off is defined.
inverse_T = e_charge / k_boltzmann * (1 / T_room - 1 / T_hot)
R_off_hot = R_off * np.exp(-E_selector * inverse_T)
R_high_hot = R_high * np.exp(-E_memory * inverse_T)
window_hot_fixed = V_th * (R_high - R_low) / R_off_hot
window_hot_both = V_th * (R_high_hot - R_low) / R_off_hot


def ohmic_hot(v):
    return v / R_off_hot


base_hot = firing_voltage(R_low, ohmic_hot)
assert abs(firing_voltage(R_high, ohmic_hot) - base_hot - window_hot_fixed) < 1e-8
assert abs(firing_voltage(R_high_hot, ohmic_hot) - base_hot - window_hot_both) < 1e-8
assert window_hot_fixed > window_hot_both > window


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Selector threshold", V_th, "V", ".1f")
show("Selector off resistance", R_off / 1e6, "Mohm", ".0f")
show("Low memory resistance", R_low / 1e3, "kohm", ".0f")
show("High memory resistance", R_high / 1e6, "Mohm", ".0f")
show("Off current at threshold", V_th / R_off * 1e9, "nA", ".1f")
show("Firing voltage, low state", V_low, "V")
show("Firing voltage, high state", V_high, "V")
show("Read window", window, "V")
show("Read window from 1 mV scan", scan_window, "V", ".3f")
show("Midpoint read voltage", V_read, "V")
show("Margin on each side", margin, "V")
show("Voltage scale of sinh curve", curve_voltage, "V", ".1f")
show("Window, sinh, 10 Mohm at threshold", window_full, "V")
show("Threshold current, sinh, 10 Mohm at half threshold", I_th_half * 1e6, "uA", ".3f")
show("Window, sinh, 10 Mohm at half threshold", window_half, "V", ".3f")
show("Holding voltage", V_hold, "V", ".1f")
show("Selector on resistance", R_on / 1e3, "kohm", ".0f")
show("Holding current", I_hold * 1e6, "uA", ".1f")
show("Read current, low state fired", I_fired * 1e6, "uA", ".2f")
show("Read current, high state unfired", I_unfired * 1e9, "nA", ".1f")
show("Read current ratio", I_fired / I_unfired, "", ".0f")
show("Load-line current, high state at its edge", I_high_edge * 1e6, "uA", ".3f")
show("Memory voltage, low state fired", V_mem_fired, "V", ".3f")
show("Memory voltage, high state unfired", V_mem_unfired, "V", ".3f")
show("Memory voltage bound, high state firing", V_mem_snap, "V", ".3f")
show("Memory switching threshold", V_memory_switch, "V", ".1f")
show("Wire resistance per cell", wire_r, "ohm", ".1f")
show("Half-selected current, ohmic", I_half_ohmic * 1e9, "nA", ".1f")
show("Half-selected current, sinh", I_half_sinh * 1e9, "nA", ".2f")
show("Largest line length, formula", N_formula, "cells", ".0f")
show("Largest line length, ladder", N_ladder, "cells", "d")
show("Example line length", N_example, "cells", "d")
show("Voltage lost before firing, example line", V_read - V_far, "V")
show("Fired current with wires, leakage neglected, example line", I_fired_wired * 1e6, "uA", ".2f")
show("Threshold standard deviation", sigma_th * 1e3, "mV", ".0f")
show("Firing spread, high state", spread_high * 1e3, "mV", ".1f")
show("Misread probability, low state", miss_low, "", ".2e")
show("Firing probability at read voltage, high state", miss_high, "", ".2e")
show("Sampled misread fraction, low state", count_low / samples, "", ".2e")
show("Sampled firing fraction at read voltage, high state", count_high / samples, "", ".2e")
show("Selector capacitance", C_sel * 1e18, "aF", ".0f")
show("Ramp rate", ramp * 1e-9, "V/ns", ".1f")
show("Charging time, high state", tau * 1e12, "ps", ".1f")
show("Firing delay in applied voltage", lag * 1e3, "mV", ".2f")
show("Room temperature", T_room, "K", ".0f")
show("Hot temperature", T_hot, "K", ".0f")
show("Selector activation energy at threshold", E_selector, "eV", ".2f")
show("Memory activation energy", E_memory, "eV", ".2f")
show("Hot selector off resistance", R_off_hot / 1e6, "Mohm", ".3f")
show("Hot high memory resistance", R_high_hot / 1e6, "Mohm", ".3f")
show("Hot window, memory fixed", window_hot_fixed, "V", ".3f")
show("Hot window, memory activated", window_hot_both, "V", ".3f")
print("all tests passed")
```

Running it gives:

```
Selector threshold: 1.2 V
Selector off resistance: 10 Mohm
Low memory resistance: 10 kohm
High memory resistance: 2 Mohm
Off current at threshold: 120.0 nA
Firing voltage, low state: 1.2012 V
Firing voltage, high state: 1.4400 V
Read window: 0.2388 V
Read window from 1 mV scan: 0.239 V
Midpoint read voltage: 1.3206 V
Margin on each side: 0.1194 V
Voltage scale of sinh curve: 0.2 V
Window, sinh, 10 Mohm at threshold: 0.2388 V
Threshold current, sinh, 10 Mohm at half threshold: 1.208 uA
Window, sinh, 10 Mohm at half threshold: 2.404 V
Holding voltage: 0.8 V
Selector on resistance: 1 kohm
Holding current: 5.0 uA
Read current, low state fired: 47.33 uA
Read current, high state unfired: 110.0 nA
Read current ratio: 430
Load-line current, high state at its edge: 0.320 uA
Memory voltage, low state fired: 0.473 V
Memory voltage, high state unfired: 0.220 V
Memory voltage bound, high state firing: 0.640 V
Memory switching threshold: 1.0 V
Wire resistance per cell: 2.5 ohm
Half-selected current, ohmic: 66.0 nA
Half-selected current, sinh: 8.06 nA
Largest line length, formula: 885 cells
Largest line length, ladder: 883 cells
Example line length: 512 cells
Voltage lost before firing, example line: 0.0423 V
Fired current with wires, leakage neglected, example line: 38.39 uA
Threshold standard deviation: 30 mV
Firing spread, high state: 36.0 mV
Misread probability, low state: 3.50e-05
Firing probability at read voltage, high state: 4.55e-04
Sampled misread fraction, low state: 2.88e-05
Sampled firing fraction at read voltage, high state: 4.64e-04
Selector capacitance: 50 aF
Ramp rate: 0.1 V/ns
Charging time, high state: 83.3 ps
Firing delay in applied voltage: 8.33 mV
Room temperature: 300 K
Hot temperature: 358 K
Selector activation energy at threshold: 0.30 eV
Memory activation energy: 0.20 eV
Hot selector off resistance: 1.526 Mohm
Hot high memory resistance: 0.571 Mohm
Hot window, memory fixed: 1.565 V
Hot window, memory activated: 0.441 V
all tests passed
```
